**Zero-strain direction of a cubic (001) film under equal biaxial stress**

The program tests $\sin^2\psi_0=-2s_{12}/(s_{11}-s_{12})$, where $\psi_0$ is the tilt from the film normal at which the normal strain vanishes and $s_{11}$, $s_{12}$ are the elastic compliances. It solves for the strain of a clamped film with a traction-free surface, finds the zero by a root search on the full strain tensor, and asserts agreement with the formula. Further assertions cover independence of azimuth, shear modulus and stress magnitude, the isotropic limit, and the changed angle under unequal stresses. Among 400 random stable cubic crystals, a tilted zero-strain direction is found in 285 and not in 115, and the program asserts that it occurs when $s_{12}<0$. For a strontium titanate film with rough typical constants, the output gives a stress of $-3.20$ GPa and $\psi_0=38.3^\circ$. Simulated (103) and (101) reflections, interpolated at $\psi_0$, return the unstressed lattice parameter to about 0.01 pm when Hooke's law is written in the small-strain tensor; this second-order remainder depends on the strain measure chosen. The output also sizes the reading errors from nonlinear elasticity, induced polarization, octahedral tilts, unequal stress and an uncertain stiffness, which range up to about 0.1 pm in magnitude for the chosen inputs.

## Check in Python

```python
# RESULT UNDER TEST
# A cubic (001) film under equal biaxial stress sigma has zero normal strain
# along the direction in the (010) plane tilted from the normal by psi0, where
#     sin^2(psi0) = -2 s12 / (s11 - s12).
# s11, s12: elastic compliances; c11, c12, c44: stiffnesses (GPa).
# Strains are relative to the unstressed cubic lattice of parameter a0.
# Voigt order is 11, 22, 33, 23, 13, 12 with engineering shear strains.
# Material data are rough typical values for strontium titanate near 300 K.
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import brentq, minimize_scalar


def stiffness(c11, c12, c44):
    C = np.diag([c11, c11, c11, c44, c44, c44]).astype(float)
    for i in range(3):
        for j in range(3):
            if i != j:
                C[i, j] = c12
    return C


def clamped_strain(C, e_inplane, eigen=None):
    """Fixed in-plane strain, traction-free top face, optional eigenstrain."""
    e0 = np.zeros(6) if eigen is None else np.asarray(eigen, float)
    e = np.array([e_inplane, e_inplane, 0.0, 0.0, 0.0, 0.0])
    free = [2, 3, 4]
    traction = (C @ (e - e0))[free]
    e[free] = np.linalg.solve(C[np.ix_(free, free)], -traction)
    return e


def tensor(e):
    return np.array([[e[0], e[5]/2, e[4]/2],
                     [e[5]/2, e[1], e[3]/2],
                     [e[4]/2, e[3]/2, e[2]]])


def direction(psi, azimuth=0.0):
    return np.array([np.sin(psi)*np.cos(azimuth),
                     np.sin(psi)*np.sin(azimuth), np.cos(psi)])


def normal_strain(e, psi, azimuth=0.0):
    n = direction(psi, azimuth)
    return n @ tensor(e) @ n


def zero_angle(e, azimuth=0.0):
    return brentq(lambda p: normal_strain(e, p, azimuth), 0, np.pi/2,
                  xtol=1e-13)


# ---------- inputs ----------
c11, c12, c44 = 320.0, 100.0, 120.0      # GPa
a0, a_par = 0.3905, 0.3870               # nm
C = stiffness(c11, c12, c44)
S = np.linalg.inv(C)
s11, s12 = S[0, 0], S[0, 1]
e_par = a_par/a0 - 1
strain = clamped_strain(C, e_par)
e_perp = strain[2]
stress = C @ strain
sigma = stress[0]

# ---------- main result against a root search on the full tensor ----------
sin2 = -2*s12/(s11 - s12)
psi0 = np.arcsin(np.sqrt(sin2))
assert abs(zero_angle(strain) - psi0) < 1e-10
assert np.allclose(stress, [sigma, sigma, 0, 0, 0, 0], atol=1e-10)
assert abs(sin2 - 2*c12/(c11 + 2*c12)) < 1e-12
assert abs(sigma*(s11 + s12) - e_par) < 1e-12
assert abs(sigma*2*s12 - e_perp) < 1e-12
for azimuth in (0.3, 0.8, 1.4):
    assert abs(zero_angle(strain, azimuth) - psi0) < 1e-10
for shear_modulus in (40.0, 300.0):
    other = clamped_strain(stiffness(c11, c12, shear_modulus), e_par)
    assert abs(zero_angle(other) - psi0) < 1e-10
assert abs(zero_angle(clamped_strain(C, 0.3*e_par)) - psi0) < 1e-10

# isotropic limit
for nu in (0.1, 0.25, 0.4):
    iso = stiffness(1 - nu, nu, (1 - 2*nu)/2)
    root = zero_angle(clamped_strain(iso, 0.01))
    assert abs(np.sin(root)**2 - 2*nu/(1 + nu)) < 1e-10

# existence for random stable cubic crystals, including s12 > 0
rng = np.random.default_rng(4)
n_exist = n_none = 0
for _ in range(400):
    ratio = rng.uniform(-0.49, 0.99)
    Cr = stiffness(1.0, ratio, 0.4)
    assert np.linalg.eigvalsh(Cr).min() > 0
    er = np.linalg.inv(Cr) @ np.array([1.0, 1.0, 0, 0, 0, 0])
    crosses = normal_strain(er, 0)*normal_strain(er, np.pi/2) < 0
    assert crosses == (np.linalg.inv(Cr)[0, 1] < 0)
    n_exist += int(crosses)
    n_none += int(not crosses)
assert n_exist > 0 and n_none > 0

# unequal biaxial stress: changed angle and no circular cone
r = 0.9
uneven = S @ np.array([sigma, r*sigma, 0, 0, 0, 0])
psi_uneven = zero_angle(uneven)
assert abs(np.sin(psi_uneven)**2 + (1 + r)*s12/(s11 - s12)) < 1e-10
assert abs(zero_angle(uneven, np.pi/2) - psi_uneven) > 1e-3

# the line keeps its length to first order but turns
n0 = direction(psi0)
moved = n0 + tensor(strain) @ n0
turn = np.arctan2(moved[0], moved[2]) - psi0
shear = (e_par - e_perp)*np.sin(psi0)*np.cos(psi0)
assert abs(turn - shear) < 1e-6

# ---------- diffraction reading ----------
a_perp = a0*(1 + e_perp)


def apparent(psi, par=a_par, perp=a_perp):
    return np.sqrt((par*np.sin(psi))**2 + (perp*np.cos(psi))**2)


reflections = []
for h, l in ((1, 3), (1, 1)):
    g = np.array([h/a_par, l/a_perp])
    spacing = 1/np.linalg.norm(g)
    tilt = np.arctan2(g[0], g[1])
    a_app = spacing*np.hypot(h, l)
    assert abs(a_app - apparent(tilt)) < 1e-12
    reflections.append((h, l, tilt, spacing, a_app))
x = [np.sin(q[2])**2 for q in reflections]
y = [q[4] for q in reflections]
a_read = y[0] + (y[1] - y[0])*(sin2 - x[0])/(x[1] - x[0])
assert abs(a_read/a0 - 1) < 1e-4       # second order in a 1% strain


def length_error(scale):
    return apparent(psi0, 1 + scale*e_par, 1 + scale*e_perp) - 1


assert abs(length_error(1)/length_error(0.5) - 4) < 0.05

# ---------- is the nonpolar state stable against a small polarization? ----------
Q11, Q12 = 0.046, -0.013                 # m^4/C^2
eps_r = 300.0
C_SI = C*1e9


def polar_energy(P, axis):
    eigen = np.zeros(6)
    eigen[:3] = Q12*P**2
    eigen[axis] = Q11*P**2
    e = clamped_strain(C_SI, e_par, eigen)
    return P**2/(2*epsilon_0*eps_r) + 0.5*(e - eigen) @ C_SI @ (e - eigen)


def curvature(axis, h=1e-3):
    return (polar_energy(h, axis) - 2*polar_energy(0, axis)
            + polar_energy(-h, axis))/h**2


stiff_normal, stiff_plane = curvature(2), curvature(0)
sigma_SI = sigma*1e9
free_stiff = 1/(epsilon_0*eps_r)
assert abs(stiff_normal/(free_stiff - 4*Q12*sigma_SI) - 1) < 1e-3
assert abs(stiff_plane/(free_stiff - 2*(Q11 + Q12)*sigma_SI) - 1) < 1e-3
assert stiff_normal > 0 and stiff_plane > 0

# ---------- neglected effects: error of the reading at psi0 ----------
pm = 1000.0                              # pm per nm
err_finite = a0*length_error(1)*pm

# third-order elasticity, energy in Lagrangian strain
c111, c112, c123 = -5000.0, -800.0, 0.0  # GPa
eta_par = ((1 + e_par)**2 - 1)/2


def relaxed_eta(third):
    k111, k112, k123 = third

    def energy(z):
        v = np.array([eta_par, eta_par, z])
        pairs = v[0]*v[1] + v[1]*v[2] + v[2]*v[0]
        mixed = sum(v[i]**2*v[j] for i in range(3) for j in range(3)
                    if i != j)
        return (c11*np.sum(v**2)/2 + c12*pairs + k111*np.sum(v**3)/6
                + k112*mixed/2 + k123*np.prod(v))
    return minimize_scalar(energy, bounds=(0, 0.02), method="bounded",
                           options={"xatol": 1e-11}).x


assert abs(relaxed_eta((0, 0, 0)) + 2*c12*eta_par/c11) < 1e-7
eta_perp = relaxed_eta((c111, c112, c123))
e_perp_nl = np.sqrt(1 + 2*eta_perp) - 1
err_third = (apparent(psi0, a_par, a0*(1 + e_perp_nl)) - a0)*pm
psi_third = np.arcsin(np.sqrt(eta_perp/(eta_perp - eta_par)))

field = 0.1                              # MV/cm
P_field = field*1e8/stiff_normal         # C/m^2, linear response
polar = clamped_strain(C, e_par, np.array([Q12, Q12, Q11, 0, 0, 0])*P_field**2)
err_polar = a0*normal_strain(polar, psi0)*pm

tilt_strain = 5e-4                       # c/a - 1 of a frozen tilt
tilted = clamped_strain(C, e_par,
                        tilt_strain*np.array([-1, -1, 2, 0, 0, 0])/3)
err_tilt = a0*normal_strain(tilted, psi0)*pm
err_uneven = a0*normal_strain(uneven, psi0)*pm

c12_wrong = 1.05*c12
psi_wrong = zero_angle(clamped_strain(stiffness(c11, c12_wrong, c44), e_par))
err_c12 = a0*normal_strain(strain, psi_wrong)*pm

expansion, warming = 1e-5, 100.0         # 1/K, K
shift_thermal = a0*expansion*warming*pm

deg = np.degrees
print("INPUTS (rough typical values)")
print(f"c11, c12, c44 = {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"unstressed parameter a0 = {a0:.4f} nm")
print(f"in-plane parameter a_par = {a_par:.4f} nm")
print("STRAIN-FREE DIRECTION")
print(f"s11 = {s11*1e3:.4f} 1/TPa")
print(f"s12 = {s12*1e3:.4f} 1/TPa")
print(f"in-plane strain = {e_par*100:.4f} %")
print(f"biaxial stress = {sigma:.3f} GPa")
print(f"normal strain e33 = {e_perp*100:.4f} %")
print(f"sin^2 psi0 = {sin2:.4f} (no unit)")
print(f"psi0 = {deg(psi0):.2f} deg")
print(f"turn of the material line = {deg(turn):.3f} deg")
print(f"random crystals with a direction: {n_exist} (count)")
print(f"random crystals without one: {n_none} (count)")
print("DIFFRACTION READING")
print(f"normal parameter a_perp = {a_perp:.5f} nm")
for h, l, tilt, spacing, a_app in reflections:
    print(f"({h}0{l}): psi = {deg(tilt):.2f} deg, "
          f"sin^2 psi = {np.sin(tilt)**2:.4f}")
    print(f"({h}0{l}): d = {spacing:.5f} nm, apparent a = {a_app:.5f} nm")
print(f"a read at psi0 = {a_read:.5f} nm")
print(f"error if a_perp is taken for a0 = {(a_perp-a0)*pm:.3f} pm")
print("NONPOLAR STATE")
print(f"Q11, Q12 = {Q11:.3f}, {Q12:.3f} m^4/C^2")
print(f"relative permittivity, unstressed = {eps_r:.0f} (no unit)")
print(f"inverse susceptibility, free = {free_stiff:.3e} V m/C")
print(f"same, film normal = {stiff_normal:.3e} V m/C")
print(f"same, film in plane = {stiff_plane:.3e} V m/C")
print("NEGLECTED EFFECTS: error in a read at psi0")
print(f"finite strain = {err_finite:.4f} pm")
print(f"c111, c112, c123 = {c111:.0f}, {c112:.0f}, {c123:.0f} GPa")
print(f"third-order elasticity = {err_third:.4f} pm")
print(f"zero direction with it = {deg(psi_third):.2f} deg")
print(f"field = {field:.2f} MV/cm, P = {P_field*100:.2f} uC/cm2")
print(f"field-induced polarization, first order in strain = {err_polar:.4f} pm")
print(f"assumed tilt strain c/a - 1 = {tilt_strain*100:.3f} %")
print(f"frozen octahedral tilt, first order in strain = {err_tilt:.4f} pm")
print(f"stress ratio sigma22/sigma11 = {r:.2f} (no unit)")
print(f"unequal stress, first order in strain = {err_uneven:.4f} pm")
print(f"zero direction with it = {deg(psi_uneven):.2f} deg")
print(f"c12 taken 5% too high, first order in strain = {err_c12:.4f} pm")
print(f"psi0 from that c12 = {deg(psi_wrong):.2f} deg")
print(f"expansion = {expansion:.1e} 1/K, warming = {warming:.0f} K")
print(f"true change of a0 on warming = {shift_thermal:.3f} pm")
print("done: every assertion held")
```

Output:

```
INPUTS (rough typical values)
c11, c12, c44 = 320, 100, 120 GPa
unstressed parameter a0 = 0.3905 nm
in-plane parameter a_par = 0.3870 nm
STRAIN-FREE DIRECTION
s11 = 3.6713 1/TPa
s12 = -0.8741 1/TPa
in-plane strain = -0.8963 %
biaxial stress = -3.204 GPa
normal strain e33 = 0.5602 %
sin^2 psi0 = 0.3846 (no unit)
psi0 = 38.33 deg
turn of the material line = -0.406 deg
random crystals with a direction: 285 (count)
random crystals without one: 115 (count)
DIFFRACTION READING
normal parameter a_perp = 0.39269 nm
(103): psi = 18.69 deg, sin^2 psi = 0.1027
(103): d = 0.12400 nm, apparent a = 0.39211 nm
(101): psi = 45.42 deg, sin^2 psi = 0.5073
(101): d = 0.27564 nm, apparent a = 0.38981 nm
a read at psi0 = 0.39051 nm
error if a_perp is taken for a0 = 2.188 pm
NONPOLAR STATE
Q11, Q12 = 0.046, -0.013 m^4/C^2
relative permittivity, unstressed = 300 (no unit)
inverse susceptibility, free = 3.765e+08 V m/C
same, film normal = 2.099e+08 V m/C
same, film in plane = 5.879e+08 V m/C
NEGLECTED EFFECTS: error in a read at psi0
finite strain = 0.0098 pm
c111, c112, c123 = -5000, -800, 0 GPa
third-order elasticity = 0.0486 pm
zero direction with it = 38.83 deg
field = 0.10 MV/cm, P = 4.77 uC/cm2
field-induced polarization, first order in strain = 0.0207 pm
assumed tilt strain c/a - 1 = 0.050 %
frozen octahedral tilt, first order in strain = 0.0551 pm
stress ratio sigma22/sigma11 = 0.90 (no unit)
unequal stress, first order in strain = -0.1094 pm
zero direction with it = 37.19 deg
c12 taken 5% too high, first order in strain = -0.0660 pm
psi0 from that c12 = 39.01 deg
expansion = 1.0e-05 1/K, warming = 100 K
true change of a0 on warming = 0.391 pm
done: every assertion held
```
